The lucky-electron probability from exponential free paths in a constant field

**Two estimates that fail**

An electron in the channel of a silicon transistor can enter the gate oxide if it acquires about 3.1 eV, the height of the Si/SiO₂ barrier. Take a high-field region 100 nm long with a field of 0.4 MV/cm, and let the electron collide on average once every 9 nm. How many electrons reach the barrier energy?

One estimate uses the voltage. The field is 0.040 V/nm, so the drop over 100 nm is 4.0 V. This exceeds 3.1 V, which suggests that every electron succeeds. Another estimate uses the average. Between collisions an electron gains on average 0.040 × 9 = 0.36 eV, far below 3.1 eV, which suggests that none does. The first estimate ignores collisions and the second ignores the spread of the distances between them. If each collision takes away the energy gained, what is needed is the probability of an unusually long free flight. Collisions that leave the electron most of its energy are treated further below.

**The simplest case: a path without a collision**

Suppose that a collision is equally likely on every small piece of path, whatever the electron's energy and however far it has already travelled. The probability of a collision on a piece dx is dx/λ. To find the probability S(x) of covering a path x without a collision, divide x into n equal pieces. Each is survived with probability 1 − x/(nλ), and the pieces are independent, so the probabilities multiply:

S(x) = lim (n → ∞) [1 − x/(nλ)]ⁿ.

The logarithm of the product is

n ln[1 − x/(nλ)] = −x/λ − x²/(2nλ²) − …

Every term after the first vanishes as n grows. Hence

S(x) = exp(−x/λ).

The flight ends between x and x + dx if the electron survives to x and then collides in dx. The density of free paths is therefore

s(x) = (1/λ) exp(−x/λ).

Its mean follows by integration by parts:

∫₀^∞ x s(x) dx = [−x exp(−x/λ)]₀^∞ + ∫₀^∞ exp(−x/λ) dx = 0 + λ.

The length λ, introduced through a collision probability, is thus the mean free path. Two limits behave as they should: S(0) = 1, and S vanishes for x much larger than λ. Also S(x + y) = S(x)S(y), which says that a path already covered does not change the prospects for the next one.

**Adding the field**

Let F be the magnitude of a uniform field, q > 0 the elementary charge, and x the distance measured along the force on the electron, which is opposite to the field vector. The electron starts from rest, meaning zero kinetic energy K at the band minimum. Its momentum p, also measured from that minimum, and its velocity v obey

dp/dt = qF,  v = dK/dp.

The chain rule gives

dK/dt = (dK/dp)(dp/dt) = v qF = qF dx/dt.

Integration from rest yields

K = qFx.

No effective mass appears, so the relation does not require a parabolic band. It does matter that the band is isotropic: velocity is then parallel to momentum, the electron moves in a straight line along the force, and the path that counts for collisions equals the displacement that counts for energy.

To gain at least E, the electron must travel at least

d = E/(qF)

without a collision. The probability of this is S(d):

P = exp(−E/(qλF)).

This is the lucky-electron probability. It refers to one free flight from rest. It is not a rate, and it is not the probability that an electron succeeds somewhere on its way through a device.

When E tends to zero, or F to infinity, P tends to 1. When λ tends to zero at fixed E and F, P vanishes faster than any power of λ. Since K is proportional to x, the energies at the ends of flights are also exponentially distributed:

w(K) = [1/(qλF)] exp(−K/(qλF)),

with mean qλF. The average estimate of the opening section gave this mean correctly; its fault was to stand in for the whole distribution.

**Numbers for one flight**

With F = 0.040 V/nm and λ = 9 nm,

qλF = 0.36 eV,
d = 3.1/0.040 = 77.5 nm,
d/λ = 77.5/9 = 8.61,
P = exp(−8.61) = 1.8 × 10⁻⁴.

About one flight in 5500 reaches the barrier energy. Because the exponent is large, small changes in the inputs matter. Differentiation at fixed E and F gives

d(ln P)/d(ln λ) = E/(qλF) = 8.6.

The same derivative holds for F at fixed λ. If λ is 10 percent longer, the exponent falls by 8.61 × (1 − 1/1.1) = 0.78, and P rises by a factor exp(0.78) = 2.2. Halving the field doubles the exponent and so squares P: at 0.2 MV/cm it is 3.3 × 10⁻⁸. At 0.5 MV/cm it is 1.0 × 10⁻³. With λ known to no better than 10 percent, P is uncertain by a factor of at least two.

**What the constant mean free path contributes**

A collision probability per unit path corresponds to a rate v/λ per unit time. The expected number of collisions on the way to E is then

∫ (v/λ) dt = (1/λ) ∫ dx = d/λ,

and the probability of having none is exp(−d/λ), as before. The speed has cancelled.

Suppose instead that the collision rate per unit time is a constant, 1/τ. In a parabolic band of mass m the electron has acceleration a = qF/m and covers x = at²/2. The time needed to cover d is √(2d/a), so

P_τ = exp(−√(2d/a)/τ).

For a fair comparison, hold the mean flight distance at λ. Exponentially distributed times have mean square 2τ², hence

λ = (a/2)(2τ²) = aτ²,  or  a = λ/τ².

Substitution gives

P_τ = exp(−√(2d/λ)).

Here √(2 × 8.61) = 4.15 and P_τ = 1.6 × 10⁻², about 87 times P. Both models have the same mean distance and the same field. They differ because, at constant rate per unit time, a fast electron covers more ground between collisions. At fixed τ the exponent is √(2mE)/(qFτ), so ln P is still proportional to 1/F but no longer to E. The proportionality to E in exp(−E/(qλF)) therefore rests on a free path that does not depend on energy.

The speed-dependent collision rate can be tested by following electrons in time and letting them collide at the rate v/λ. For a target of 1.2 eV, the fraction of 100 000 simulated flights from rest that succeeded was 0.0357. The formula gives exp(−1.2/0.36) = 0.0357.

**First generalization: a start with some energy**

If the electron starts with energy E₀ < E and moves along the force, the field has to supply E − E₀, so

P(E₀) = exp(−(E − E₀)/(qλF)) = P exp(E₀/(qλF)).

For any other starting direction, the displacement along the force must still be at least (E − E₀)/(qF), while the path is at least as long as the displacement. The result is thus an upper bound for all directions. At E₀ = 0 it returns P. For a thermal energy 3kT/2 = 0.039 eV at 300 K, the factor is at most exp(0.039/0.36) = 1.11. This limits only the increase: a sideways or backward start lengthens the path and can make the factor smaller than 1.

**Second generalization: from one flight to one transit**

An electron crossing the high-field region makes several flights. Let it enter at rest at x = 0, let the region have length L, and let every collision stop it completely. It then moves forward only, passes each position once, and collides in dy with probability dy/λ. Each collision starts a new flight from rest.

A flight starting at y succeeds if the next stretch d is free of collisions, which has probability exp(−d/λ) independently of what happened before. There must also be room for it, so y ≤ L − d. Adding the flight from x = 0 to those that start at collisions gives the expected number of successful flights:

N = exp(−d/λ) [1 + ∫₀^(L−d) dy/λ] = exp(−d/λ) [1 + (L − d)/λ].

Two successful flights would need a length of at least 2d. For d ≤ L < 2d there is at most one, and the expected number equals the probability:

P_transit = exp(−d/λ) [1 + (L − d)/λ].

At L = d this reduces to P, since only the first flight has enough room. For L < d the probability is zero, because the whole voltage drop is too small.

In the example (L − d)/λ = 22.5/9 = 2.5, so

P_transit = 3.5 × 1.82 × 10⁻⁴ = 6.4 × 10⁻⁴.

For 300 000 electrons this predicts 191 successes. A simulation with stopping collisions gave a fraction of 5.6 × 10⁻⁴, or 169 successes. The difference of 22 is about 1.6 times the expected scatter √191 ≈ 14, so it is consistent with sampling scatter.

**Third generalization: a free path that depends on energy**

If λ depends on K, the expected number of collisions is still the integral of dx/λ. With dx = dK/(qF),

P = exp(−∫₀^E dK/[qF λ(K)]).

A constant λ restores the original result. A useful second case is impact ionization, in which an energetic electron lifts another one across the band gap. Let it act above a threshold E_i with its own constant mean path ℓ_i. Probabilities per unit path add, so 1/λ is replaced by 1/λ + 1/ℓ_i above the threshold. The integral then gives

P = exp(−E/(qλF)) exp(−(E − E_i)/(qFℓ_i)).

The second factor tends to 1 when ℓ_i becomes very long. For the illustrative values E_i = 1.2 eV and ℓ_i = 50 nm, which are not fitted to measured ionization in silicon, it is exp(−1.9/(0.040 × 50)) = exp(−0.95) = 0.39. In this model ionization removes somewhat more than half of the lucky flights.

**Fourth generalization: a field that is not uniform**

In a transistor the field rises towards the drain. Let y be the distance upstream from the peak, and take

F(y) = F_m exp(−y/ℓ),

with the field ending at the peak. The shortest flight that gains E finishes there, where the field is strongest. If it starts at y = d, the energy gained is

E = q ∫₀^d F_m exp(−y/ℓ) dy = qF_mℓ [1 − exp(−d/ℓ)].

Solving for the distance,

d = −ℓ ln[1 − E/(qF_mℓ)].

This requires E < qF_mℓ, the energy available from the total voltage drop. For large ℓ, the expansion −ln(1 − u) = u + u²/2 + … gives d = E/(qF_m) + E²/(2q²F_m²ℓ) + …, so the uniform-field distance returns as ℓ → ∞.

Keep the peak at 0.4 MV/cm and choose ℓ = 100 nm. The total drop is again 4.0 V, but the distance becomes

d = −100 ln(1 − 3.1/4.0) = 149 nm.

The exponent is 149/9 = 16.6 and the one-flight probability 6.3 × 10⁻⁸, about 2900 times smaller than in a uniform field equal to the peak. For large ℓ the exponent grows by about d²/(2ℓλ), where d is now the uniform-field distance. The peak field may therefore be used in the simple formula only if the relative change of the field over that distance, about d/ℓ, is much smaller than 2λ/d, which is 0.23 here.

**Success without one long flight: collisions that cost little energy**

The transit formula assumed that a collision stops the electron. An optical phonon in silicon carries only about 0.063 eV, so an energetic electron keeps most of its energy when it emits one. The voltage drop of 4.0 V leaves 0.9 eV to spare above the barrier energy. Since 0.9/0.063 ≈ 14, an electron can emit fourteen phonons on its way and still have 3.1 eV at the end of the region. It does not need a single flight of 77.5 nm.

The size of this effect was found by simulation, with the field, the region and the 9 nm between phonon collisions unchanged. Each such collision emits or absorbs one phonon of 0.063 eV, with the thermal proportions at 300 K, and sends the electron in a random direction. If the electron has too little energy to emit, the collision changes only its direction. The band is isotropic and parabolic. Of 100 000 electrons, a fraction (3.85 ± 0.06) × 10⁻² reached 3.1 eV, where the error is one standard error of the sampling. This is 60 times the result for stopping collisions.

When ionization with the parameters above was added, each ionizing event stopping the electron, the fraction was (7.0 ± 0.3) × 10⁻³. That is still 11 times the transit formula, which contains no ionization at all.

The one-flight probability is not wrong in this situation, but it answers a narrower question. To reproduce the larger fractions with the transit formula at the same L and F, λ would have to exceed 9 nm, because P_transit grows with λ:

dP_transit/dλ = (1/λ²) exp(−d/λ) {d[1 + (L − d)/λ] − (L − d)},

which is positive since d > L − d. A value of λ obtained by fitting gate currents is therefore an effective length. It includes energy kept through collisions and need not equal the distance between phonon collisions. In this model a phonon path of 9 nm would be fitted by λ ≈ 19 nm. The 9 nm quoted for silicon is itself a value of the fitted kind, so the corresponding phonon path would be shorter. The factor 60 belongs to the chosen numbers only: it depends strongly on the distance between phonon collisions and on the field.

**Corrections at the barrier and in the crystal**

Temperature shortens the free path. Phonon emission is proportional to n + 1 and absorption to n, where n is the thermal phonon number. If this one kind of phonon causes all the scattering, λ is proportional to 1/(2n + 1). Starting from 9 nm at 300 K, it falls to 7.8 nm at 398 K, and P falls to 4.7 × 10⁻⁵, a factor of 0.26. This factor applies to one free flight; a transit in which electrons keep energy through collisions does not depend on λ in the same way.

An oxide field F_ox that pulls electrons towards the gate lowers the barrier through the image force. At a distance z inside an oxide of permittivity ε, the barrier top is reduced by q²/(16πεz) + qF_ox z. The sum A/z + Bz has the minimum 2√(AB), and the highest point of the barrier lies where the reduction is least. The lowering is therefore

ΔE = 2√(q³F_ox/(16πε)) = √(q³F_ox/(4πε)).

For F_ox = 1 MV/cm and a relative permittivity of 2.1, suited to a fast electron, ΔE = 0.26 eV. P then rises by a factor exp(0.262/0.36) = 2.1. The image term used here is that of a perfect conductor. For silicon, with a relative permittivity of 11.7, it is smaller by the factor (11.7 − 2.1)/(11.7 + 2.1) = 0.70, which reduces the lowering to 0.22 eV and the factor on P to 1.8.

Electrons that arrive at an energy δ below the top may tunnel. For a triangular barrier and an oxide mass m_ox, the tunnelling exponent is

(2/ħ) ∫ √(2m_ox(δ − qF_ox z)) dz = 4√(2m_ox) δ^(3/2)/(3ħqF_ox),

with z running from 0 to δ/(qF_ox). Weighting the tunnelling probability with the density w(E − δ), and taking m_ox as half the free-electron mass, raises the yield by a factor of 1.2 if transmission is taken as complete at and above the top. It is not complete for an abrupt barrier. The exact solution for this triangular shape, with silicon masses between 0.26 and 0.92 free-electron masses, transmits only 0.3 to 0.4 at the top. Tunnelling then adds about 15 percent to what passes over, and the total is 0.6 to 0.9 of P. These estimates assume motion normal to the interface and leave out the image force, which rounds the top, so the tunnelling and image factors should not simply be multiplied.

Silicon's conduction valleys are not isotropic. Take masses of 0.92 and 0.19 free-electron masses along and across the valley axis, with a field in the plane at 45° to that axis. From rest, the velocity components are proportional to 1/m_l and 1/m_t, so the electron moves in a straight line that is not parallel to the force. The ratio of path to displacement along the force is

√2 √(m_l² + m_t²)/(m_l + m_t) = 1.20.

The exponent grows by the same ratio, and P falls by a factor of 0.18. For equal masses the ratio is 1, as it must be. It is also 1 for valleys whose long axis is normal to the interface, because their mass is isotropic in the plane.

A single valley cannot in fact be followed up to 3.1 eV. With an average mass of 0.26 free-electron masses, a parabolic band would need a wavevector of 4.6 nm⁻¹, measured from the valley minimum. Along the valley axis, which points towards X, the mass is 0.92 and the wavevector would be 8.7 nm⁻¹. The distance from the zone centre Γ to the boundary point X is 11.6 nm⁻¹, and the minimum lies roughly 85 percent of the way out, which leaves only about 1.7 nm⁻¹ to X. An electron driven towards X must therefore pass into other parts of the band structure. If its velocity along the force reverses there, dK/dt = qFv becomes negative and it loses energy. This is a further reason to treat λ as an effective parameter.

**The model beside a real transistor**

The barrier of 3.1 eV, the path of 9 nm and the field of 0.4 MV/cm are rough typical values for hot electrons in silicon transistors. A drop of 4 V belongs to devices run at about 5 V, and is far above that in logic transistors run near 1 V. There an electron starting from rest cannot draw 3.1 eV from the field. The formulas give zero, and phonon absorption adds only a thermal tail that is negligible 2 eV above the drop. The gate current of such devices comes from processes outside this model, chiefly tunnelling through the thin oxide. Two of the effects sized here are large and bear directly on such a device: the non-uniform field lowers the one-flight probability by a factor of about 2900 for the chosen profile, and the energy kept in phonon collisions raises the transit probability by a factor of about 60 in a uniform field without ionization, if 9 nm is taken as the distance between phonon collisions. They act in opposite directions and were computed separately, so their ratio is not a prediction for a device with both. A gate current also requires the electron to be turned towards the interface and to cross the oxide without returning, and neither probability is contained in P.

For a single free flight at fixed λ in a uniform field, ln P is linear in 1/F with slope −E/(qλ). The fraction of electrons that succeed during a whole transit need not follow this line. It drops steeply when the total energy available, qFL, comes close to E, and it includes energy kept through collisions. The numerical output below lists the main values used here.

Computed results

```
Barrier energy E: 3.10 eV
Mean free path lambda: 9.0 nm
Field F: 0.40 MV/cm = 0.040 V/nm
High-field region L: 100 nm
Mean energy per flight q*lambda*F: 0.360 eV
Distance needed d: 77.5 nm
Exponent d/lambda: 8.611
One-flight probability P: 1.821e-04
Mean number of flights per success 1/P: 5492
Flight time, parabolic mass 0.26 m0: 75.7 fs
P at F = 0.2 MV/cm: 3.315e-08
P at F = 0.3 MV/cm: 1.032e-05
P at F = 0.5 MV/cm: 1.019e-03
Factor on P for lambda 10 percent longer: 2.19
P for constant collision time: 1.576e-02
Simulated one flight to 1.2 eV: 0.0357
Formula one flight to 1.2 eV: 0.0357
Transit probability, formula: 6.373e-04
Transit probability, simulated: 5.633e-04
Phonon energy: 0.063 eV at 300 K
Transit, phonon losses only: 3.850e-02 +- 6.1e-04
  ratio to stopping-collision formula: 60.4
Ionization: threshold 1.2 eV, path 50 nm
Transit, phonons + ionization: 6.960e-03 +- 2.6e-04
  ratio to stopping-collision formula: 10.92
Ionization factor on one-flight P: 0.387
Field decay length: 100 nm
Total drop of decaying field: 4.00 V
Distance needed in decaying field: 149.2 nm
P in decaying field: 6.339e-08
Lambda at 398 K: 7.78 nm
P at 398 K: 4.700e-05
Factor on P at that temperature: 0.258
Thermal start energy 3kT/2: 0.0388 eV
Largest factor from thermal start: 1.114
Oxide field: 1.0 MV/cm
Oxide optical permittivity: 2.1 (relative)
Image-force lowering: 0.262 eV
Factor from image force: 2.07
Oxide tunnelling mass: 0.5 m0
Factor from tunnelling near the top: 1.22
Valley masses: 0.92 m0 and 0.19 m0
Path stretch, field along <110>: 1.197
Factor on P from that stretch: 0.184
Parabolic wavevector at E: 4.60 nm^-1
Gamma-X distance, lattice 0.543 nm: 11.57 nm^-1
```
